**Half-force rule for defect relaxation, tested on spring lattices**

For a defective crystal whose energy is quadratic in the displacements, the program tests E(u\*) − E(0) = −½ F·u\*, where F holds the forces at the unrelaxed sites and u\* the displacements at which all forces vanish. It relaxes an fcc lattice using forces alone and asserts that the difference of bond-energy sums agrees with the rule, for a cubic impurity and for one with twelve different bonds. For the cubic impurity in 256 sites both routes give −0.138129 eV. Further assertions cover a ring of springs, unfinished relaxation, Kanzaki forces and uniform cell strain. For true bond lengths and Morse bonds, the program asserts that the rule's error matches an integral remainder and that a midpoint force reduces it. With Morse bonds the rule gives −0.1927 eV against a true −0.1882 eV. The output also gives the dependence on supercell size and, for Morse bonds, the classical vibrational free-energy change at 300 K, −0.0011 eV. The quantum harmonic change, which the program does not compute, is nearly twice as large, −0.0021 eV.

## Check in Python

```python
"""Relaxation energy of a defect in a harmonic crystal.

Result under test: if the energy E(u) of the DEFECTIVE crystal is quadratic,
    E(u*) - E(0) = -(1/2) F . u*
u  : displacements of all atoms from the unrelaxed sites (nm)
u* : displacements at which all forces vanish
F  : forces at u = 0 (eV/nm)
Test system: periodic fcc lattice of nearest-neighbour springs with one
substitutional atom whose twelve bonds are stiffer and too long.
Bond models: 'linear' (stretch projected on the ideal bond direction, so that
E is quadratic), 'length' (true bond length), 'morse' (true length, Morse bond).
"""
import numpy as np
from scipy import constants as const

A_LAT = 0.39            # lattice constant, nm
K_HOST = 300.0          # host spring constant, eV/nm^2
K_DEF = 600.0           # spring constant of impurity bonds, eV/nm^2
DELTA = 0.010           # excess rest length of impurity bonds, nm
ALPHA = 15.0            # Morse decay constant, 1/nm
TEMP = 300.0            # temperature, K
MASS_U = 106.4          # atomic mass used for all atoms, u
D_NN = A_LAT / np.sqrt(2.0)
EV = const.e
KT = const.k * TEMP / EV

STEPS = np.array([(x, y, z) for x in (-1, 0, 1) for y in (-1, 0, 1)
                  for z in (-1, 0, 1) if abs(x) + abs(y) + abs(z) == 2])
DIRS = STEPS / np.sqrt(2.0)
OPPOSITE = [int(np.where((STEPS == -s).all(axis=1))[0][0]) for s in STEPS]


class Crystal:
    """fcc supercell of n^3 cubic cells; the impurity sits on site 0."""

    def __init__(self, n, k_bonds, excess):
        m = 2 * n
        sites = [(x, y, z) for x in range(m) for y in range(m)
                 for z in range(m) if (x + y + z) % 2 == 0]
        number = {s: i for i, s in enumerate(sites)}
        self.nb = np.array([[number[tuple((np.array(s) + t) % m)]
                             for t in STEPS] for s in sites])
        self.size = len(sites)
        self.k = np.full((self.size, 12), K_HOST)
        self.excess = np.zeros((self.size, 12))
        k_bonds = np.broadcast_to(k_bonds, 12)
        excess = np.broadcast_to(excess, 12)
        for b in range(12):
            j = self.nb[0, b]
            for site, slot in ((0, b), (j, OPPOSITE[b])):
                self.k[site, slot] = k_bonds[b]
                self.excess[site, slot] = excess[b]

    def evaluate(self, u, model="linear", strain=0.0):
        """Energy (eV) and forces (eV/nm) from the sum over bonds."""
        w = u[self.nb] - u[:, None, :] + strain * D_NN * DIRS
        if model == "linear":
            stretch = (w * DIRS).sum(axis=-1)
            unit = DIRS
        else:
            vec = D_NN * DIRS + w
            length = np.sqrt((vec * vec).sum(axis=-1))
            stretch = length - D_NN
            unit = vec / length[..., None]
        x = stretch - self.excess
        if model == "morse":
            e = np.exp(-ALPHA * x)
            bond = self.k / (2 * ALPHA**2) * (1 - e)**2
            tension = self.k / ALPHA * (1 - e) * e
        else:
            bond = 0.5 * self.k * x**2
            tension = self.k * x
        return 0.5 * bond.sum(), (tension[..., None] * unit).sum(axis=1)

    def zero(self):
        return np.zeros((self.size, 3))

    def relax(self, model="linear", strain=0.0):
        """Heavy-ball descent that uses forces only."""
        u, v = self.zero(), self.zero()
        for _ in range(700):
            v = 0.8 * v + 0.1 / K_HOST * self.evaluate(u, model, strain)[1]
            u = u + v
        assert abs(self.evaluate(u, model, strain)[1]).max() < 1e-9
        return u

    def hessian(self, u, model):
        """Second derivatives by central differences of the forces."""
        h, dof = 1e-5, 3 * self.size
        out = np.empty((dof, dof))
        for i in range(dof):
            shift = np.zeros(dof)
            shift[i] = h
            shift = shift.reshape(-1, 3)
            fp = self.evaluate(u + shift, model)[1]
            fm = self.evaluate(u - shift, model)[1]
            out[i] = -(fp - fm).ravel() / (2 * h)
        return 0.5 * (out + out.T)


def dot(a, b):
    return float((a * b).sum())


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


rng = np.random.default_rng(7)

# ---- ring of springs at fixed circumference: direct least squares ----
n_ring = 10
bond_matrix = np.roll(np.eye(n_ring), 1, axis=1) - np.eye(n_ring)
k_ring = np.full(n_ring, K_HOST)
k_ring[0] = K_DEF
rest = np.zeros(n_ring)
rest[0] = DELTA
root = np.sqrt(k_ring)
u_ring = np.linalg.lstsq(root[:, None] * bond_matrix, root * rest,
                         rcond=None)[0]
ring_start = 0.5 * (k_ring * rest**2).sum()
ring_end = 0.5 * (k_ring * (bond_matrix @ u_ring - rest)**2).sum()
ring_rest_spring = K_HOST / (n_ring - 1)
ring_open = K_DEF * DELTA / (K_DEF + ring_rest_spring)
assert abs((bond_matrix @ u_ring)[0] - ring_open) < 1e-12
assert abs(ring_end - ring_start + 0.5 * K_DEF * DELTA * ring_open) < 1e-12

# ---- main example: linear springs ----
cell = Crystal(4, K_DEF, DELTA)
host = Crystal(4, K_HOST, 0.0)
for name in ("linear", "length", "morse"):      # forces against energies
    point = 0.003 * rng.standard_normal((cell.size, 3))
    way = rng.standard_normal((cell.size, 3))
    h = 1e-6
    slope = (cell.evaluate(point + h * way, name)[0]
             - cell.evaluate(point - h * way, name)[0]) / (2 * h)
    exact = -dot(cell.evaluate(point, name)[1], way)
    assert abs(slope - exact) < 1e-5 * max(1.0, abs(exact))

e_start, f_start = cell.evaluate(cell.zero())
u_end = cell.relax()
e_end = cell.evaluate(u_end)[0]
e_rel = e_end - e_start
rule = -0.5 * dot(f_start, u_end)
assert abs(f_start.sum(axis=0)).max() < 1e-10
assert abs(e_rel - rule) < 1e-10 and e_rel < 0
radial = (u_end[cell.nb[0]] * DIRS).sum(axis=1)
force_radial = (f_start[cell.nb[0]] * DIRS).sum(axis=1)
assert np.ptp(radial) < 1e-12 and abs(u_end[0]).max() < 1e-12
assert abs(-0.5 * 12 * force_radial[0] * radial[0] - e_rel) < 1e-10

# stiffness matrix: stable apart from translations, and K u* = F
stiff = cell.hessian(cell.zero(), "linear")
levels = np.linalg.eigvalsh(stiff)
assert abs(levels[:3]).max() < 1e-4 and levels[3] > 1.0
shift_modes = np.tile(np.eye(3), (cell.size, 1)) / np.sqrt(cell.size)
projector = K_HOST * shift_modes @ shift_modes.T
u_solved = np.linalg.solve(stiff + projector, f_start.ravel())
assert abs(u_solved - u_end.ravel()).max() < 1e-8

# identity for arbitrary displacements, and an unfinished relaxation
u_any = 0.01 * rng.standard_normal((cell.size, 3))
e_any, f_any = cell.evaluate(u_any)
assert abs(e_any - e_start + 0.5 * dot(f_start + f_any, u_any)) < 1e-9
part_energy = cell.evaluate(0.9 * u_end)[0] - e_start
part_rule = -0.5 * dot(f_start, 0.9 * u_end)
assert abs(part_energy / e_rel - (2 * 0.9 - 0.9**2)) < 1e-9

# defect without symmetry: twelve different bonds, impurity moves too
odd = Crystal(4, rng.uniform(300, 900, 12), rng.uniform(-0.01, 0.02, 12))
e_odd, f_odd = odd.evaluate(odd.zero())
u_odd = odd.relax()
odd_rel = odd.evaluate(u_odd)[0] - e_odd
odd_rule = -0.5 * dot(f_odd, u_odd)
assert np.linalg.norm(u_odd[0]) > 1e-5
assert abs(odd_rel - odd_rule) < 1e-10

# Kanzaki forces: those that hold the PERFECT host at the displacements u*
host_energy, host_force = host.evaluate(u_end)
kanzaki = -host_force
kanzaki_radial = dot(kanzaki[cell.nb[0, 0]], DIRS[0])
assert abs(host_energy - 0.5 * dot(kanzaki, u_end)) < 1e-10
wrong_rule = -0.5 * dot(kanzaki, u_end)
assert abs(wrong_rule - e_rel) > 1e-3
same_k = Crystal(4, K_HOST, DELTA)              # coupling linear in u
u_same = same_k.relax()
assert abs(-host.evaluate(u_same)[1]
           - same_k.evaluate(same_k.zero())[1]).max() < 1e-8

# bulk modulus of the host from its strain energy
eps = 1e-3
volume = host.size * A_LAT**3 / 4
bulk = 2 * host.evaluate(host.zero(), strain=eps)[0] / (9 * volume * eps**2)
assert abs(bulk - 4 * K_HOST / (3 * A_LAT)) < 1e-6 * bulk
bulk_gpa = bulk * EV / 1e-27 / 1e9

# ---- anharmonic energies: remainder of the rule ----
coef = rng.standard_normal(4)                   # Simpson on a cubic force
cubic = np.polynomial.Polynomial(coef)
assert abs(cubic.integ()(1.0) - cubic.integ()(0.0)
           - (cubic(0.0) + 4 * cubic(0.5) + cubic(1.0)) / 6) < 1e-12
nodes, weights = np.polynomial.legendre.leggauss(8)
nodes, weights = 0.5 * (nodes + 1), 0.5 * weights
anharmonic = {}
for name in ("length", "morse"):
    e0, f0 = cell.evaluate(cell.zero(), name)
    u1 = cell.relax(name)
    true = cell.evaluate(u1, name)[0] - e0

    def work(lam):
        return dot(cell.evaluate(lam * u1, name)[1], u1)

    h = 3e-3
    curvature = np.array([(work(t + h) - 2 * work(t) + work(t - h)) / h**2
                          for t in nodes])
    remainder = 0.5 * (weights * nodes * (1 - nodes) * curvature).sum()
    half = -0.5 * work(0.0)
    simpson = -(work(0.0) + 4 * work(0.5)) / 6
    assert abs(true - half - remainder) < 1e-6
    assert abs(true - half) > 1e-5
    assert abs(true - simpson) < abs(true - half)
    anharmonic[name] = dict(
        true=true, half=half, remainder=remainder, simpson=simpson, u=u1,
        force=dot(f0[cell.nb[0, 0]], DIRS[0]),
        move=dot(u1[cell.nb[0, 0]], DIRS[0]))

# classical vibrational free energy change on relaxation, Morse bonds
log_det = []
for u in (cell.zero(), anharmonic["morse"]["u"]):
    values = np.linalg.eigvalsh(cell.hessian(u, "morse") + projector)
    assert values[0] > 0
    log_det.append(np.log(values).sum())
thermal = 0.5 * KT * (log_det[1] - log_det[0])
omega_top = np.sqrt(levels[-1] * EV / 1e-18 / (MASS_U * const.atomic_mass))
quantum_ratio = const.hbar * omega_top / (const.k * TEMP)

# ---- uniform cell strain as one more coordinate ----
trial = [cell.evaluate(cell.relax(strain=s), strain=s)[0]
         for s in (-eps, 0.0, eps)]
strain_end = (-0.5 * eps * (trial[2] - trial[0])
              / (trial[2] - 2 * trial[1] + trial[0]))
u_cell = cell.relax(strain=strain_end)
cell_rel = cell.evaluate(u_cell, strain=strain_end)[0] - e_start
cell_force = -(cell.evaluate(cell.zero(), strain=eps)[0]
               - cell.evaluate(cell.zero(), strain=-eps)[0]) / (2 * eps)
cell_rule = -0.5 * (dot(f_start, u_cell) + cell_force * strain_end)
assert abs(cell_rel - cell_rule) < 1e-8 and cell_rel < e_rel

# ---- supercell size, fixed cell ----
by_size = {}
for n in (3, 4, 6, 8):
    c = Crystal(n, K_DEF, DELTA)
    start, f = c.evaluate(c.zero())
    u = c.relax()
    by_size[c.size] = c.evaluate(u)[0] - start
    assert abs(by_size[c.size] + 0.5 * dot(f, u)) < 1e-9

show("Lattice constant", A_LAT, "nm", 3)
show("Nearest-neighbour distance", D_NN, "nm", 4)
show("Host spring constant", K_HOST, "eV/nm^2", 0)
show("Impurity spring constant", K_DEF, "eV/nm^2", 0)
show("Excess rest length of impurity bonds", DELTA, "nm", 3)
show("Bulk modulus of the model host", bulk_gpa, "GPa", 0)
show("Ring: number of springs", n_ring, "", 0)
show("Ring: spring constant of the other nine", ring_rest_spring, "eV/nm^2", 2)
show("Ring: opening of defect bond", ring_open, "nm", 6)
show("Ring: unrelaxed energy", ring_start, "eV", 6)
show("Ring: relaxed energy", ring_end, "eV", 6)
show("Ring: relaxation energy", ring_end - ring_start, "eV", 6)
show("fcc: number of sites", cell.size, "", 0)
show("fcc: unrelaxed energy", e_start, "eV", 6)
show("fcc: relaxed energy", e_end, "eV", 6)
show("fcc: unrelaxed force on each neighbour", force_radial[0], "eV/nm", 4)
show("fcc: outward displacement of each neighbour", radial[0], "nm", 6)
show("fcc: relaxation energy, bond sums", e_rel, "eV", 6)
show("fcc: relaxation energy, half-force rule", rule, "eV", 6)
show("90% of displacement: energy change", part_energy, "eV", 6)
show("90% of displacement: bare rule", part_rule, "eV", 6)
show("Low-symmetry defect: impurity displacement",
     np.linalg.norm(u_odd[0]), "nm", 6)
show("Low-symmetry defect: bond sums", odd_rel, "eV", 6)
show("Low-symmetry defect: rule", odd_rule, "eV", 6)
show("Kanzaki force on each neighbour", kanzaki_radial, "eV/nm", 4)
show("Host strain energy", host_energy, "eV", 6)
show("Change of defect coupling energy W", e_rel - host_energy, "eV", 6)
show("Rule misused with Kanzaki forces", wrong_rule, "eV", 6)
show("Morse decay constant", ALPHA, "1/nm", 0)
for name, title in (("length", "True lengths"), ("morse", "Morse bonds")):
    r = anharmonic[name]
    show(title + ": unrelaxed force on neighbour", r["force"], "eV/nm", 4)
    show(title + ": displacement of neighbour", r["move"], "nm", 6)
    show(title + ": relaxation energy", r["true"], "eV", 6)
    show(title + ": half-force rule", r["half"], "eV", 6)
    show(title + ": remainder integral", r["remainder"], "eV", 6)
    show(title + ": Simpson with midpoint force", r["simpson"], "eV", 6)
show("Temperature", TEMP, "K", 0)
show("Classical vibrational free energy change on relaxation", thermal, "eV", 6)
show("Top phonon quantum over kT, impurity mode", quantum_ratio, "", 2)
show("Free cell: linear strain", strain_end * 1e4, "x 1e-4", 3)
show("Free cell: generalized force G", cell_force, "eV", 4)
show("Free cell: relaxation energy, bond sums", cell_rel, "eV", 6)
show("Free cell: relaxation energy, rule", cell_rule, "eV", 6)
for size, value in by_size.items():
    show(f"Fixed cell, {size} sites: relaxation energy", value, "eV", 6)
print("verified")
```

Output:

```
Lattice constant: 0.390 nm
Nearest-neighbour distance: 0.2758 nm
Host spring constant: 300 eV/nm^2
Impurity spring constant: 600 eV/nm^2
Excess rest length of impurity bonds: 0.010 nm
Bulk modulus of the model host: 164 GPa
Ring: number of springs: 10
Ring: spring constant of the other nine: 33.33 eV/nm^2
Ring: opening of defect bond: 0.009474 nm
Ring: unrelaxed energy: 0.030000 eV
Ring: relaxed energy: 0.001579 eV
Ring: relaxation energy: -0.028421 eV
fcc: number of sites: 256
fcc: unrelaxed energy: 0.360000 eV
fcc: relaxed energy: 0.221871 eV
fcc: unrelaxed force on each neighbour: 6.0000 eV/nm
fcc: outward displacement of each neighbour: 0.003837 nm
fcc: relaxation energy, bond sums: -0.138129 eV
fcc: relaxation energy, half-force rule: -0.138129 eV
90% of displacement: energy change: -0.136748 eV
90% of displacement: bare rule: -0.124316 eV
Low-symmetry defect: impurity displacement: 0.014002 nm
Low-symmetry defect: bond sums: -0.320473 eV
Low-symmetry defect: rule: -0.320473 eV
Kanzaki force on each neighbour: 4.8489 eV/nm
Host strain energy: 0.111630 eV
Change of defect coupling energy W: -0.249759 eV
Rule misused with Kanzaki forces: -0.111630 eV
Morse decay constant: 15 1/nm
True lengths: unrelaxed force on neighbour: 6.0000 eV/nm
True lengths: displacement of neighbour: 0.003845 nm
True lengths: relaxation energy: -0.138330 eV
True lengths: half-force rule: -0.138430 eV
True lengths: remainder integral: 0.000100 eV
True lengths: Simpson with midpoint force: -0.138330 eV
Morse bonds: unrelaxed force on neighbour: 7.5210 eV/nm
Morse bonds: displacement of neighbour: 0.004270 nm
Morse bonds: relaxation energy: -0.188239 eV
Morse bonds: half-force rule: -0.192685 eV
Morse bonds: remainder integral: 0.004446 eV
Morse bonds: Simpson with midpoint force: -0.188239 eV
Temperature: 300 K
Classical vibrational free energy change on relaxation: -0.001121 eV
Top phonon quantum over kT, impurity mode: 1.40
Free cell: linear strain: 4.550 x 1e-4
Free cell: generalized force G: 19.8556 eV
Free cell: relaxation energy, bond sums: -0.141780 eV
Free cell: relaxation energy, rule: -0.141780 eV
Fixed cell, 108 sites: relaxation energy: -0.135605 eV
Fixed cell, 256 sites: relaxation energy: -0.138129 eV
Fixed cell, 864 sites: relaxation energy: -0.139350 eV
Fixed cell, 2048 sites: relaxation energy: -0.139640 eV
verified
```
